High-field conductivity and magnetoresistance for closed orbits

**1. What must be decided before computing**

Suppose the magnetoresistance of a metal is to be computed from its band structure. One must decide how accurately the electron and hole volumes of the Fermi surface have to agree. A small numerical imbalance in a metal that should have equal volumes turns a resistivity growing as B² into one that levels off. The field at which this happens follows from the high-field conductivity derived here, as does the imbalance that can be tolerated.

**2. Setting and conventions**

The field B > 0 points along z. Carriers have charge −e with e > 0, spin gives a factor 2, and E = ρj. Indices a and b mean x or y where the in-plane response is discussed, and repeated indices are summed. The electrons are degenerate and semiclassical, and collisions are elastic.

Write the distribution as f = f₀ + (−∂f₀/∂ε)ψ. The Lorentz force moves a state along an orbit of constant energy and constant k_z. Let Ω = d/dt be the derivative along this motion, and let −(−∂f₀/∂ε)Cψ be the collision term. The electric force contributes

(−e/ħ)E·∇ₖf₀ = (−∂f₀/∂ε) eE·v,

so the steady linearized Boltzmann equation is

(Ω + C)ψ = −eE·v.

For functions on the Fermi surface define

⟨a,b⟩ = (1/4π³) ∫ dS ab/(ħ|v|).

The current is j_a = −e⟨v_a,ψ⟩. With G = (Ω + C)⁻¹, for all three directions,

σ_ab = e²⟨v_a,Gv_b⟩. (1)

The operator C is bounded and symmetric in this product. It gives zero on constants, because collisions conserve particles, and is positive with a gap on all other functions. This includes anisotropic scattering and scattering between sheets. G acts on functions of zero mean. The velocity is such a function, because it is a gradient of the periodic band energy. A constant added to the solution carries no current.

**3. Why closed orbits matter**

From ħdk/dt = −ev×B,

dk_x/dt = −eBv_y/ħ, dk_y/dt = eBv_x/ħ.

The in-plane velocities are therefore time derivatives:

v_a = ΩR_a, R_x = ħk_y/(eB), R_y = −ħk_x/(eB). (2)

On a closed orbit k_x and k_y return to their starting values, so R_a is single valued and bounded. On an open orbit at least one of them would grow in magnitude without limit.

The surface element can be written with the orbit time. If dl is the length along an orbit and v_⊥ the in-plane speed, then dS/|v| = dk_z dl/v_⊥ and dl = (eB/ħ)v_⊥dt. Hence

⟨a,b⟩ = (eB/4π³ħ²) ∫dk_z Σ ∮dt ab, (3)

where Σ runs over the orbits at given k_z. Integration by parts around a closed orbit has no end terms, so ⟨Ωa,b⟩ = −⟨a,Ωb⟩.

**4. An identity at finite field**

Start with v_b = ΩR_b = (Ω + C)R_b − CR_b. Applying G gives, up to a constant that carries no current,

Gv_b = R_b − χ_b, χ_b = GCR_b.

Thus ⟨v_a,Gv_b⟩ = ⟨v_a,R_b⟩ − ⟨v_a,χ_b⟩. In the last term use v_a = ΩR_a, the antisymmetry of Ω, and Ωχ_b = CR_b − Cχ_b:

−⟨ΩR_a,χ_b⟩ = ⟨R_a,Ωχ_b⟩ = ⟨R_a,CR_b⟩ − ⟨CR_a,χ_b⟩.

The in-plane conductivity is therefore

σ_ab = e²[⟨v_a,R_b⟩ + ⟨R_a,CR_b⟩ − ⟨CR_a,GCR_b⟩]. (4)

No high-field approximation has been made. Since R is proportional to 1/B, the last two terms are of order B⁻² provided G stays bounded. The first contains no collision operator. By (2) and (3),

⟨v_x,R_y⟩ = −(1/4π³eB) ∫dk_z Σ ∮k_x dk_y.

On an electron orbit the velocity points outward. At the largest k_x we have v_x > 0, hence dk_y/dt > 0: the orbit runs counterclockwise and the integral is its area, +A. On a hole orbit the velocity points inward and the integral is −A. Define each density as (1/4π³)∫A dk_z over orbits of its kind. Then

⟨v_x,R_y⟩ = −(n_e − n_h)/(eB). (5)

The element ⟨v_y,R_x⟩ has the opposite sign. The diagonal elements contain ∮k_y dk_y or ∮k_x dk_x, which vanish.

**5. The collision response at high field**

Let P average a function over each orbit, with time as weight, and let Q = 1 − P. Since Ω gives zero on functions constant along orbits, PΩ = ΩP = 0. For a zero-mean source s, write the solution of (Ω + C)φ = s as φ = p + q, with p = Pφ and q = Qφ:

PCp + PCq = Ps,
(Ω + QCQ)q = Qs − QCp.

Assume that the orbit periods are bounded by T_max at a given field. On functions with zero orbit average the inverse of Ω is then no larger than T_max/2π, which is proportional to 1/B. The second equation gives q = O(1/B), and the first gives p = (PCP)⁻¹Ps + O(1/B). Therefore

G = G∞ + O(1/B), G∞ = P(PCP)⁻¹P. (6)

Fast rotation averages the distribution over each orbit, and collisions then redistribute it between orbits. An orbit that crosses itself has infinite period, so a surface containing one lies outside this proof.

**6. Powers of all nine components**

Remove the field from R by setting W_a = BR_a, and define

U_a = W_a − G∞CW_a.

The subtracted term is constant on each orbit. It also makes PCU_a = PCW_a − PCP(PCP)⁻¹PCW_a = 0. Consequently

⟨U_a,CU_b⟩ = ⟨W_a,CU_b⟩ = ⟨W_a,CW_b⟩ − ⟨CW_a,G∞CW_b⟩,

which is the limiting form of the last two terms in (4).

For the mixed components put χ_z = Gv_z, so that Ωχ_z = v_z − Cχ_z. Then

⟨v_a,χ_z⟩ = −⟨R_a,Ωχ_z⟩ = −⟨R_a,v_z⟩ + ⟨CR_a,Gv_z⟩.

For the transposed component, Gv_a = R_a − GCR_a gives

⟨v_z,Gv_a⟩ = ⟨v_z,R_a⟩ − ⟨v_z,GCR_a⟩.

With h = −e(n_e − n_h), the leading terms are

σ_xx = e²⟨U_x,CU_x⟩/B²,
σ_yy = e²⟨U_y,CU_y⟩/B²,
σ_xy = h/B + e²⟨U_x,CU_y⟩/B²,
σ_yx = −h/B + e²⟨U_y,CU_x⟩/B²,
σ_az = −e²⟨U_a,v_z⟩/B,
σ_za = +e²⟨U_a,v_z⟩/B,
σ_zz = e²⟨v_z,G∞v_z⟩. (7)

The generic powers are thus B⁻² for xx and yy, B⁻¹ for the xz and yz pairs, and B⁰ for zz. The xy pair has B⁻¹ when the volumes differ and B⁻² when they are equal. Symmetry can remove a coefficient. For example, a mirror plane perpendicular to B leaves U_a even and v_z odd in k_z, so the leading xz and yz terms vanish. The zz term is positive if the orbit average of v_z is not zero everywhere. A straight cylinder along B violates this condition and is excluded below.

**7. Eliminating the field along z**

In a transverse measurement j_z = 0, whereas E_z need not vanish. From σ_zbE_b + σ_zzE_z = 0 we get E_z = −σ_zbE_b/σ_zz. The in-plane current is j_a = S_abE_b with

S_ab = σ_ab − σ_azσ_zb/σ_zz.

The two mixed components in (7) have opposite signs, so their product adds a positive contribution:

S = (h/B) [[0,1],[−1,0]] + M/B² + O(B⁻³),

M_ab = e²[⟨U_a,CU_b⟩ + ⟨U_a,v_z⟩⟨U_b,v_z⟩/⟨v_z,G∞v_z⟩]. (8)

M is symmetric and positive definite. To see this, take real numbers c_x and c_y, not both zero, and set U_c = c_aU_a. Then c_aM_abc_b ≥ e²⟨U_c,CU_c⟩ ≥ 0. The middle quantity vanishes only if U_c is constant. In that case c_xk_y − c_yk_x would be constant along every orbit, and each orbit would lie on a straight line. A closed orbit enclosing an area cannot do so.

**8. Saturation or growth**

Keep the displayed terms of S. The determinant is

det S = M_xxM_yy/B⁴ − (h/B + M_xy/B²)(−h/B + M_xy/B²)
= h²/B² + det M/B⁴.

Since ρ_xx = S_yy/det S,

ρ_xx = M_yyB²/(h²B² + det M). (9)

For n_e ≠ n_h the high-field limits are

ρ_xx → M_yy/h², ρ_yy → M_xx/h², ρ_xy → −B/h = B/[e(n_e − n_h)].

Both diagonal elements saturate at positive values, while the Hall element keeps growing. For n_e = n_h, h vanishes and the transverse block becomes

ρ → B²M⁻¹. (10)

Both diagonal elements then grow as B². What counts is equality of total volumes; the shapes and number of sheets may differ.

Physically, crossed fields make electrons and holes drift with the same velocity E×B/B². Unequal densities leave a net Hall current. When this is blocked at the sample edges, a Hall field builds up that holds the resistivity down. With equal densities the two Hall currents cancel, and the small B⁻² conductivity must carry the current.

The crossover in (9) lies at

B* = √(det M)/|h|. (11)

Equation (9) holds through the crossover if the imbalance is small enough that B* is itself a high field. For a large imbalance, omitted terms of S can compete with det M/B⁴, although the saturation values remain correct.

**9. Current along the field**

Now let j_x = j_y = 0. From E_z = (j_z − σ_zbE_b)/σ_zz and the in-plane equations, S_abE_b = −σ_azj_z/σ_zz. Solving for E_a and substituting gives

ρ_zz = 1/σ_zz + σ_zaρ_abσ_bz/σ_zz².

For unequal volumes the last term is at most of order B⁻¹·B·B⁻¹ and disappears. For equal volumes it is of order B⁻¹·B²·B⁻¹ and tends to a constant. The longitudinal resistivity saturates in both cases.

**10. Spherical sheets**

Take spherical parabolic sheets and a single collision time τ, so that C = 1/τ on zero-mean functions. The orbits are centred on the z axis, hence U_x = ħk_y/e and ⟨U_x,v_z⟩ = 0. The density of states is ⟨1,1⟩ = mk_F/(π²ħ²), and n = k_F³/(3π²). Therefore

M_xx = (ħ²/τ)(k_F²/3)⟨1,1⟩ = nm/τ.

One electron sheet gives ρ_xx → (nm/τ)/(en)² = m/(ne²τ), which is the zero-field value. Saturation can thus occur with no net magnetoresistance. One electron and one hole sheet of equal density n and equal mass m give M_xx = 2nm/τ and

ρ_xx → B²τ/(2nm) = Bω_cτ/(2ne), ω_c = eB/m. (12)

If the densities differ by a small δn, (11) gives ω_cτ = 2n/|δn| at the crossover. For such sheets, a calculation intended to show B² growth needs |δn|/n well below 2/(ω_cτ).

**11. A two-sheet example**

The model has one electron and one hole sheet, tilted and warped so that no component vanishes by symmetry. With k measured from the centre of each sheet,

ε = ±(ħ²K²/2m₀)F,
F = x² + ay² + bz² + c₁x⁴ + c₂y⁴ + c₃z⁴ + fx³y + gxyz²,
x = (k_x − s₁k_z)/K, y = (k_y − s₂k_z)/K, z = k_z/K.

The Fermi surface is F = 1, and the lower sign is for holes. The parameters (a, b, c₁, c₂, c₃, f, g, s₁, s₂) are

electrons: 1.4, 0.8, 0.25, 0.10, 0.15, 0.15, 0.20, 0.30, 0.20;
holes: 0.8, 1.2, 0.15, 0.30, 0.20, 0.20, 0.30, −0.20, −0.25.

For electrons K = 8.000 nm⁻¹. Choosing K = 7.906 nm⁻¹ for holes makes both densities 14.32 nm⁻³. In a second case the hole volume is reduced by 20%, to 11.45 nm⁻³.

The scattering kernel is proportional to 1 between sheets and to 1 + 3exp(−|k−k′|²/2q²) within a sheet, with q = 6 nm⁻¹. It is scaled so that the mean collision rate, weighted by density of states, is 1/τ with τ = 10 ps in both cases. The Boltzmann equation was solved as a linear system on 14 planes per sheet with 33 points per orbit, and the full 3×3 conductivity was inverted. With the same weighting, the mean ω_cτ at 10 T is 21.45 for equal volumes.

ρ_xx in µΩ cm:

B (T): equal volumes; 20% fewer holes
0: 0.00885; 0.00984
1: 0.0635; 0.0645
2: 0.227; 0.192
5: 1.37; 0.540
10: 5.47; 0.738
20: 21.8; 0.813

From 10 to 20 T the first case grows by 21.841/5.467 = 3.995, close to the factor 4 of (10). The second grows by a factor of 1.10 towards its limit M_yy/h² = 0.841 µΩ cm. At 1 T the two differ by less than 2%, but only because the curves cross between 1 and 2 T; at zero field they differ by 11%. Close values at a single field therefore do not show that the volumes are equal.

For the second case (11) gives B* = 3.705 T. At 10 T, (9) predicts

0.8414 × 100/(100 + 3.705²) = 0.740 µΩ cm,

against 0.738 from the direct solution. The Hall resistivity tends to B/[e(14.32 − 11.45) nm⁻³], or 0.218 µΩ cm per tesla. At 20 T this limiting law gives 4.4 µΩ cm, well above ρ_xx.

The spherical estimate (12), with the mean ω_cτ, gives for equal volumes at 10 T

10 T × 21.45/(2 × 14.32 nm⁻³ × e) = 4.7 µΩ cm.

The direct value is 5.47 µΩ cm. Nearly all of the difference comes from the anisotropic scattering: with isotropic scattering at the same mean rate, the same two sheets give 4.68 µΩ cm.

As for the opening question, a 1% deficit of hole volume places B* at 82.3 T. By (9), the levelling off lowers ρ_xx at 10 T by about (10/82.3)² = 1.5% at fixed M. The smaller hole sheet also changes M, which raises M_yy/det M by about 0.55%, and terms omitted from (9) lower ρ_xx by about 0.15%, so the direct solution lies 1.1% below the value for equal volumes. At 82.3 T the result is roughly halved.

**12. Beside real molybdenum**

The parameters are in the rough regime of very pure molybdenum near 4 K. Its even number of electrons per primitive cell permits equal electron and hole volumes. The real Fermi surface has more sheets than this model, and the shapes used here are not a calculation of it. With a rough room-temperature resistivity of 5 µΩ cm, the model's zero-field value implies a ratio of about 560 between room and low temperature. That describes a purified crystal, not ordinary wire.

Even in a pure crystal at 4 K, magnetic breakdown can matter: electrons tunnel between orbits across a small gap Δ. A standard estimate for the probability per encounter is exp(−B₀/B), with B₀ = πm₀Δ²/(4ħeE₀) for a free-electron orbit that meets the zone plane at 45°; at an angle θ this becomes B₀/sin 2θ, so other angles give a smaller probability. A rough Δ = 0.1 eV and the electron depth E₀ = ħ²K²/2m₀ = 2.44 eV give B₀ ≈ 28 T. The probability is 0.06 at 10 T and 0.25 at 20 T. With one encounter per turn, there are about 0.06 × 21/2π ≈ 0.2 jumps per collision time at 10 T. If each jump acted like an additional collision that randomizes the direction of motion, M would rise by about a quarter and ρ_xx would fall from 5.5 to about 4.4 µΩ cm. This is a crude estimate, since breakdown can also join orbits coherently or open them.

The mean free path, 10.9 µm, is about 1% of a 1 mm sample. This ratio sets the size effect only if the surfaces scatter diffusely. With equal volumes the bulk conductivity is small, and if B is parallel to specularly reflecting faces, orbits skipping along them add a share of order r(ω_cτ)²/d, where r ≈ 0.5 µm is the orbit radius at 10 T and d the thickness. For equal spherical sheets with one collision time and d = 1 mm, this share is about 0.25 at 10 T and 0.5 at 20 T, so ρ_xx is lowered and grows more slowly than B². Impurities at 100 parts per million, each changing the electron count by one, would put B* near 1850 T if M stayed fixed, so they hardly disturb the balance at 10 T. They do scatter, however: a rough estimate, based on the screening of one extra charge, gives a mean free path between about 1 and 10 µm from such impurities alone, depending on the scattering potential. In this model the shorter τ would lower ρ_xx at 10 T by a factor of two or more, even though the volumes stay nearly equal. Heating to room temperature removes the high-field regime altogether. Scaling τ by the resistivity ratio gives ω_cτ = 0.04 at room temperature and 10 T, where the high-field expansion does not apply.

**13. When an orbit is open**

Suppose some orbits are open along k_x. Then v_y has a nonzero orbit average on them. If all orbit periods are bounded as in section 5, (6) gives a σ_yy that tends to a positive constant as B → ∞. If S_yy also stays finite after E_z is eliminated, while S_xx remains of order B⁻² and S_xy and S_yx of order B⁻¹, then det S is of order B⁻² and ρ_xx = S_yy/det S grows as B². This growth does not require equal volumes. Before B² growth is read as a sign of equal volumes, open orbits must therefore be ruled out for the field direction used.
